# Lindhard's scattering function and the nuclear stopping power of ions: a program that tests the result

```python
"""Result under test: if the elastic cross section has the one-variable form
    dsigma = pi a^2 f(x) dx / x^2,   x = eps*sin(theta/2),
then the reduced nuclear stopping power is s_n(eps) = (1/eps) * integral_0^eps f(x) dx.
Symbols: a screening length, eps reduced energy, theta centre-of-mass angle,
b impact parameter, xi = b/a, R = r/a, R0 = closest approach / a,
phi(R) screening function, T energy transfer, Tmax its largest value.
The scaled law is built from the impulse angle eps*theta = g(xi), extrapolated
as 2*eps*sin(theta/2) = g(xi).  Full classical orbits show where it holds.
Example: 100 keV Mg ions in GaN.  Energies in eV, lengths in nm."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0, k1

# universal (Ziegler-Biersack-Littmark) screening function
C = np.array([0.18175, 0.50986, 0.28022, 0.028171])
D = np.array([3.19980, 0.94229, 0.40290, 0.20162])
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9  # nm


def phi(R):
    return (C * np.exp(-D * np.asarray(R)[..., None])).sum(-1)


def phi_slope(R):
    return -(C * D * np.exp(-D * np.asarray(R)[..., None])).sum(-1)


def g(xi):
    return np.sum(C * D * k1(D * xi))


def g_slope(xi):
    z = D * xi
    return -np.sum(C * D**2 * (k0(z) + k1(z) / z))


def xi_of_x(x):
    return np.exp(brentq(lambda y: np.log(g(np.exp(y)) / (2 * x)), -12, 5.3))


def f_scaled(x):
    xi = xi_of_x(x)
    return -g(xi)**2 * xi / g_slope(xi)


def f_thomas_fermi(x):
    """Published fit of f for the Thomas-Fermi potential."""
    lam = 1.309
    return lam * x**(1 / 3) * (1 + (2 * lam * x**(4 / 3))**(2 / 3))**-1.5


GL80 = np.polynomial.legendre.leggauss(80)
GL100 = np.polynomial.legendre.leggauss(100)
GL200 = np.polynomial.legendre.leggauss(200)


def mean_f(eps, func=f_scaled):
    low, high = np.log(1e-7 * eps), np.log(eps)
    y = 0.5 * (high - low) * GL80[0] + 0.5 * (high + low)
    values = np.array([func(x) * x for x in np.exp(y)])
    return 0.5 * (high - low) * np.dot(GL80[1], values) / eps


# ---------- full classical orbits ----------
def orbit(R0, eps, screen=phi):
    """Return theta and xi^2 for an array of closest approaches R0."""
    R0 = np.atleast_1d(np.asarray(R0, float))
    alpha = np.pi / 4 * (GL100[0] + 1)
    u, cosine = np.sin(alpha), np.cos(alpha)
    w0 = screen(R0) / (eps * R0)
    r = R0[:, None]
    h = cosine**2 + w0[:, None] * u**2 - screen(r / u) * u / (eps * r)
    integral = np.pi / 4 * np.sum(GL100[1] * cosine / np.sqrt(h), axis=1)
    return np.pi - 2 * np.sqrt(1 - w0) * integral, R0**2 * (1 - w0)


def head_on(eps, screen=phi):
    return brentq(lambda R: float(screen(np.array(R))) / (eps * R) - 1, 1e-6, 1e3)


def s_full(eps, screen=phi, slope=phi_slope, r_max=80.0):
    r_min = head_on(eps, screen)
    span = np.log(r_max / r_min)
    R = r_min * np.exp(span * (GL200[0] + 1) / 2)
    theta, _ = orbit(R, eps, screen)
    dxi2_dlnR = R * (2 * R - (screen(R) + R * slope(R)) / eps)
    return eps * span / 2 * np.sum(GL200[1] * np.sin(theta / 2)**2 * dxi2_dlnR)


def f_full(x, eps, screen=phi):
    """Cross-section function from true orbits, at given x and eps."""
    def x_at(R):
        return eps * np.sin(orbit(R, eps, screen)[0][0] / 2)
    R = brentq(lambda q: x_at(q) - x, head_on(eps, screen) * (1 + 1e-8), 60)
    theta, xi2 = orbit(np.array([R * (1 - 1e-4), R * (1 + 1e-4)]), eps, screen)
    xs = eps * np.sin(theta / 2)
    return -x**2 * (xi2[1] - xi2[0]) / (xs[1] - xs[0])


# ---------- physical units ----------
Z1, M1, ENERGY = 12, 24.305, 1.0e5
TARGETS = {"Ga": (31, 69.723), "N": (7, 14.007)}


def pair(Z2, M2, E, a=None):
    a = a or 0.8854 * BOHR / (Z1**0.23 + Z2**0.23)
    return dict(a=a, eps=a * M2 * E / (Z1 * Z2 * E2 * (M1 + M2)),
                Tmax=4 * M1 * M2 * E / (M1 + M2)**2,
                unit=4 * np.pi * a * Z1 * Z2 * E2 * M1 / (M1 + M2))


def stopping_over_b(p, T_cap=None):
    """Integral of T(b) 2 pi b db over collisions with T below T_cap."""
    cap = T_cap or p["Tmax"]
    start = p["a"] * xi_of_x(p["eps"] * np.sqrt(cap / p["Tmax"]))

    def integrand(y):
        b = np.exp(y)
        return p["Tmax"] * (g(b / p["a"]) / (2 * p["eps"]))**2 * 2 * np.pi * b**2
    return quad(integrand, np.log(start), np.log(150 * p["a"]),
                epsabs=0, epsrel=1e-9, limit=200)[0]


# kinematics from velocity vectors: initial ion speed 1, target at rest
angle = 1.1
for Z2, M2 in TARGETS.values():
    v_cm = M1 / (M1 + M2)
    v_target = v_cm * np.array([1 - np.cos(angle), -np.sin(angle)])
    share = M2 * np.dot(v_target, v_target) / M1
    assert abs(share - pair(Z2, M2, 1.0)["Tmax"] * np.sin(angle / 2)**2) < 1e-12


# Coulomb orbits: known angle, and f = 1/(2x) even at a large angle
def coulomb(R):
    return np.ones_like(R)


theta, xi2 = orbit(2.0, 0.7, coulomb)
assert abs(np.tan(theta[0] / 2) - 1 / (1.4 * np.sqrt(xi2[0]))) < 1e-8
coulomb_ratio = f_full(0.6, 0.7, coulomb) * 2 * 0.6
assert abs(coulomb_ratio - 1) < 1e-4

# impulse angle against the orbit integral at high energy
theta, xi2 = orbit(1.0, 1000.0)
impulse_ratio = 1000 * theta[0] / g(np.sqrt(xi2[0]))
assert abs(impulse_ratio - 1) < 5e-3

# the one-variable law: good at small angle, poor for hard slow collisions
x_probe = 0.0095
f_probe = f_scaled(x_probe)
f_fast, f_slow = f_full(x_probe, 10.0), f_full(x_probe, 0.01)
assert abs(f_fast / f_probe - 1) < 0.01
assert abs(f_slow / f_probe - 1) > 0.2

# average of f against stopping from full orbits
EPS_LIST = [0.01, 0.1, 1.0, 10.0, 100.0]
averages = [mean_f(e) for e in EPS_LIST]
fulls = [s_full(e) for e in EPS_LIST]
errors = [m / s - 1 for m, s in zip(averages, fulls)]
assert abs(errors[2]) > abs(errors[3]) > abs(errors[4])
assert abs(errors[4]) < 0.02 and averages[0] < 0.8 * fulls[0]
doubling = 200 * s_full(200.0) - 100 * fulls[4]
assert abs(doubling / (0.5 * np.log(2)) - 1) < 0.03


# inverse-square potential, phi = 1/R: scaled law gives f = s_n = pi/4
def inv(R):
    return 1 / np.asarray(R)


def inv_slope(R):
    return -1 / np.asarray(R)**2


square = [s_full(e, inv, inv_slope, 2000.0) for e in (0.1, 10.0)]
assert abs(square[0] / square[1] - 1) < 1e-3
assert abs(square[0] / (np.pi / 4) - 1) < 0.03

# ---------- Mg in GaN ----------
LAT_A, LAT_C = 0.319, 0.519     # nm, rough typical lattice constants
T_DISPLACE = 20.0               # eV, rough displacement threshold
density = 2 / (np.sqrt(3) / 2 * LAT_A**2 * LAT_C)
speed = np.sqrt(2 * ENERGY * sc.e / (M1 * sc.atomic_mass)) / (sc.alpha * sc.c)
total = total_full = total_tf = total_el = total_soft = 0.0
print("f(x) from universal potential, and 2x f(x):")
for x in (0.01, 0.1, 1.0, 10.0):
    fx = f_scaled(x)
    print(f"  x={x:g}: f={fx:.4f}, 2xf={2*x*fx:.4f}")
print("eps: mean of f, full-orbit s_n, error of mean:")
for e, m, s, d in zip(EPS_LIST, averages, fulls, errors):
    print(f"  {e:g}: {m:.5f}, {s:.5f}, {100*d:+.1f} %")
print(f"full eps*s_n gain, eps 100 to 200: {doubling:.4f}")
print(f"half of ln 2: {0.5*np.log(2):.4f}")
print(f"Coulomb orbit, 2x f at x=0.6, eps=0.7: {coulomb_ratio:.5f}")
print(f"orbit/impulse angle at eps=1000: {impulse_ratio:.5f}")
print(f"x={x_probe}: scaled f={f_probe:.4f}")
print(f"  orbit f at eps=10: {f_fast:.4f}; at eps=0.01: {f_slow:.4f}")
print(f"inverse square: full s_n={square[1]:.4f}, pi/4={np.pi/4:.4f}")
print(f"Mg energy: {ENERGY/1e3:.0f} keV; mass {M1} u")
print(f"GaN lattice a, c: {LAT_A}, {LAT_C} nm (rough)")
print(f"Ga density = N density: {density:.2f} per nm3")

for name, (Z2, M2) in TARGETS.items():
    p = pair(Z2, M2, ENERGY)
    average = mean_f(p["eps"])
    S = p["unit"] * average
    assert abs(stopping_over_b(p) / S - 1) < 1e-5
    # f recovered from the energy derivative of the impact-parameter sum
    moments = []
    for factor in (0.99, 1.01):
        q = pair(Z2, M2, ENERGY * factor)
        moments.append(q["eps"] * stopping_over_b(q) / q["unit"])
    f_back = (moments[1] - moments[0]) / (0.02 * p["eps"])
    f_end = f_scaled(p["eps"])
    assert abs(f_back / f_end - 1) < 1e-3
    # soft collisions: partial average against partial impact-parameter sum
    x_soft = p["eps"] * np.sqrt(T_DISPLACE / p["Tmax"])
    soft = p["unit"] * mean_f(x_soft) * x_soft / p["eps"]
    assert abs(stopping_over_b(p, T_DISPLACE) / soft - 1) < 1e-5
    full = s_full(p["eps"])
    a_tf = 0.8853 * BOHR / np.sqrt(Z1**(2 / 3) + Z2**(2 / 3))
    p_tf = pair(Z2, M2, ENERGY, a_tf)
    electronic = (8 * np.pi * E2 * BOHR * Z1**(1 / 6) * Z1 * Z2
                  / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed)
    total += density * S
    total_full += density * p["unit"] * full
    total_tf += density * p_tf["unit"] * mean_f(p_tf["eps"], f_thomas_fermi)
    total_el += density * electronic
    total_soft += density * soft
    print(f"{name}: Z={Z2}, M={M2} u, a={p['a']:.5f} nm, eps={p['eps']:.4f}")
    print(f"  Tmax={p['Tmax']/1e3:.2f} keV, S_n unit={p['unit']:.3f} eV nm2")
    print(f"  mean f={average:.4f}, full s_n={full:.4f}")
    print(f"  f(eps)={f_end:.4f}, from derivative {f_back:.4f}")
    print(f"  S_n={S:.3f} eV nm2, nuclear loss {density*S:.1f} eV/nm")
    print(f"  smallest b kept: {p['a']*xi_of_x(p['eps']):.5f} nm")
    print(f"  Bohr parameter 2 Z1 Z2 v0/v: {2*Z1*Z2/speed:.0f}")
assert abs(total / total_full - 1) < 0.15


# channelling along the c axis: continuum string with one Ga and one N per c
def string_energy(r):
    return sum(2 * Z1 * Z2 * E2 / LAT_C
               * np.sum(C * k0(D * r / pair(Z2, M2, ENERGY)["a"]))
               for Z2, M2 in TARGETS.values())


def atom_sum(z, r):
    distance = np.hypot(r, z)
    return sum(Z1 * Z2 * E2 / distance
               * float(phi(np.array(distance / pair(Z2, M2, ENERGY)["a"])))
               for Z2, M2 in TARGETS.values())


direct = 2 / LAT_C * quad(atom_sum, 0, 2.5, args=(0.025,), limit=300,
                          points=[0.02, 0.1, 0.5])[0]
assert abs(direct / string_energy(0.025) - 1) < 1e-5
spacing = LAT_C / 2
r_crit = brentq(lambda r: ENERGY * (r / spacing)**2 - string_energy(r), 1e-3, 0.2)

print(f"GaN nuclear stopping, mean of f: {total:.1f} eV/nm")
print(f"  the same: {total/10:.2f} eV/angstrom")
print(f"  full orbits: {total_full:.1f} eV/nm")
print(f"  error of one-variable law: {100*(total/total_full-1):+.1f} %")
print(f"  Thomas-Fermi f instead: {total_tf:.1f} eV/nm")
print(f"ion speed / Bohr speed: {speed:.4f}")
print(f"electronic stopping estimate: {total_el:.1f} eV/nm")
print(f"electronic / nuclear: {total_el/total:.2f}")
print(f"share from T < {T_DISPLACE:.0f} eV: {100*total_soft/total:.2f} %")
print(f"string approach limit: {r_crit:.4f} nm")
print(f"channelling angle estimate: {np.degrees(r_crit/spacing):.1f} degrees")
print("no test failed")
```

Running it gives:

```
f(x) from universal potential, and 2x f(x):
  x=0.01: f=0.1846, 2xf=0.0037
  x=0.1: f=0.3914, 2xf=0.0783
  x=1: f=0.2816, 2xf=0.5632
  x=10: f=0.0486, 2xf=0.9714
eps: mean of f, full-orbit s_n, error of mean:
  0.01: 0.12291, 0.16390, -25.0 %
  0.1: 0.30635, 0.31735, -3.5 %
  1: 0.34968, 0.31183, +12.1 %
  10: 0.12973, 0.12261, +5.8 %
  100: 0.02440, 0.02419, +0.9 %
full eps*s_n gain, eps 100 to 200: 0.3549
half of ln 2: 0.3466
Coulomb orbit, 2x f at x=0.6, eps=0.7: 1.00000
orbit/impulse angle at eps=1000: 0.99981
x=0.0095: scaled f=0.1805
  orbit f at eps=10: 0.1805; at eps=0.01: 0.2619
inverse square: full s_n=0.7952, pi/4=0.7854
Mg energy: 100 keV; mass 24.305 u
GaN lattice a, c: 0.319, 0.519 nm (rough)
Ga density = N density: 43.73 per nm3
Ga: Z=31, M=69.723 u, a=0.01179 nm, eps=1.6321
  Tmax=76.67 keV, S_n unit=20.514 eV nm2
  mean f=0.3095, full s_n=0.2761
  f(eps)=0.2157, from derivative 0.2157
  S_n=6.349 eV nm2, nuclear loss 277.6 eV/nm
  smallest b kept: 0.00324 nm
  Bohr parameter 2 Z1 Z2 v0/v: 1827
N: Z=7, M=14.007 u, a=0.01405 nm, eps=4.2458
  Tmax=92.78 keV, S_n unit=13.545 eV nm2
  mean f=0.2105, full s_n=0.1925
  f(eps)=0.1060, from derivative 0.1060
  S_n=2.852 eV nm2, nuclear loss 124.7 eV/nm
  smallest b kept: 0.00161 nm
  Bohr parameter 2 Z1 Z2 v0/v: 412
GaN nuclear stopping, mean of f: 402.3 eV/nm
  the same: 40.23 eV/angstrom
  full orbits: 361.7 eV/nm
  error of one-variable law: +11.2 %
  Thomas-Fermi f instead: 403.6 eV/nm
ion speed / Bohr speed: 0.4073
electronic stopping estimate: 490.1 eV/nm
electronic / nuclear: 1.22
share from T < 20 eV: 1.26 %
string approach limit: 0.0223 nm
channelling angle estimate: 4.9 degrees
no test failed
```
